\section*{Solute-conserving segregation and the level of a very shallow quantum well}

\section{Result}

A particle of mass $m$ moves along the growth axis $z$ in the potential $-U(z)$. The barrier edge is the zero of energy, and the well depth is proportional to the local solute fraction, $U(z)=c\,x(z)\ge 0$. The mass $m$ and the coefficient $c$ are constants. Define the well area, a wave number and a length,
\begin{equation}
A=\int U\,dz,\qquad \kappa_0=\frac{mA}{\hbar^2},\qquad
\ell=\frac{1}{A^2}\iint U(z)\,|z-z'|\,U(z')\,dz\,dz' .
\label{defs}
\end{equation}
The length $\ell$ is the mean distance along $z$ between two solute atoms picked at random. When the solute is spread over much less than $1/\kappa_0$, the ground-state energy is
\begin{equation}
E=-\frac{mA^2}{2\hbar^2}\bigl(1-2\kappa_0\ell+\dots\bigr).
\label{result}
\end{equation}
Segregation moves solute along $z$. If none is lost, $\int x\,dz$ and hence $A$ are unchanged, and so is the leading energy $E_\delta=-mA^2/2\hbar^2$. The energy itself does change: segregation alters $\ell$, which enters at the next order. The claim therefore concerns the leading term, and it requires the solute to stay spread over much less than $1/\kappa_0$.

\section{Simple case: stretching a square well}

Take a square well of depth $U_0$ and width $a$, so $A=U_0a$. Write $E=-\hbar^2\kappa^2/2m$. Inside, the even solution is $\cos kz$ with
\begin{equation}
k^2=\frac{2mU_0}{\hbar^2}-\kappa^2=\frac{2\kappa_0}{a}-\kappa^2 .
\end{equation}
Outside it is $e^{-\kappa|z|}$. Continuity of $\psi'/\psi$ at $z=a/2$ gives $\kappa=k\tan(ka/2)$. For a weak well $ka$ is small, and $\tan y=y+y^3/3+\dots$ gives
\begin{equation}
\kappa=\frac{k^2a}{2}+\frac{k^4a^3}{24}+\dots
\end{equation}
In the first term $k^2a/2=\kappa_0-\kappa^2a/2$, where $\kappa^2$ may be replaced by $\kappa_0^2$ at this order. In the second, $k^4\simeq4\kappa_0^2/a^2$. Hence
\begin{equation}
\kappa=\kappa_0-\frac{\kappa_0^2a}{2}+\frac{\kappa_0^2a}{6}+\dots
=\kappa_0-\frac{\kappa_0^2a}{3}+\dots
\label{square}
\end{equation}
Stretch the well to width $2a$ and halve its depth. The area is the same, $\kappa_0$ is the same, and the leading energy stays put. The correction doubles. The wave function extends over $1/\kappa_0\gg a$ and is nearly constant across the well, so to leading order the area alone matters.

\emph{Limit.} For $a\to0$ at fixed $A$ the correction vanishes and $\kappa=\kappa_0$, which is the delta well: integrating the Schr\"odinger equation across $-A\delta(z)$ gives $(\hbar^2/2m)\,2\kappa=A$.

\section{Generalization: any profile, with bounds}

A segregated profile is asymmetric and has a tail. Two inequalities enclose its ground-state energy without solving for the wave function.

\subsection{Lower bound}

Let $\psi$ be normalized. Since $|\psi|^2$ vanishes at both infinities, its value at a point $a$ can be obtained by integrating its derivative from the left or from the right. Each way gives
\begin{equation}
|\psi(a)|^2\le 2\int_{\rm one\ side}|\psi||\psi'|\,dz .
\end{equation}
The average of the two inequalities, followed by the Cauchy--Schwarz inequality, gives
\begin{equation}
|\psi(a)|^2\le\int_{-\infty}^{\infty}|\psi||\psi'|\,dz\le t,\qquad
t=\Bigl(\int|\psi'|^2dz\Bigr)^{1/2}.
\end{equation}
The potential energy is then no lower than $-At$, because $U\ge0$. Completing the square,
\begin{equation}
\langle H\rangle\ge\frac{\hbar^2t^2}{2m}-At
=\frac{\hbar^2}{2m}(t-\kappa_0)^2-\frac{mA^2}{2\hbar^2}\ge E_\delta .
\label{lower}
\end{equation}
Among wells of given area, none binds more strongly than the delta well.

\subsection{Upper bound}

Use the delta-well state centred at $a$ as a trial function, $\phi=\sqrt{\kappa_0}\,e^{-\kappa_0|z-a|}$. It is normalized, and $|\phi'|^2=\kappa_0^2|\phi|^2$, so its kinetic energy is $\hbar^2\kappa_0^2/2m=\kappa_0A/2$. With $e^{-s}\ge1-s$,
\begin{align}
E&\le\frac{\kappa_0A}{2}-\kappa_0\int U(z)\,e^{-2\kappa_0|z-a|}dz\nonumber\\
&\le-\frac{\kappa_0A}{2}+2\kappa_0^2\int U(z)\,|z-a|\,dz .
\end{align}
This holds for every $a$, so it also holds after averaging over $a$ with weight $U(a)/A$. By (\ref{defs}) the last integral averages to $A\ell$. Since $E_\delta=-\kappa_0A/2$,
\begin{equation}
E_\delta\le E\le E_\delta\,(1-4\kappa_0\ell).
\label{bounds}
\end{equation}

Relative to $E_\delta$, the energy is off by at most $4\kappa_0\ell$. Let the well strength go to zero with the shape of the profile fixed. Then $\kappa_0\to0$, $\ell$ stays finite, and $E/E_\delta\to1$. Two profiles with equal $A$ thus have the same leading energy, whatever their shapes, provided $\ell$ is finite for both.

\emph{Limit.} For the delta well $\ell=0$ and the two bounds meet. When $4\kappa_0\ell\ge1$ the upper bound is no longer negative and says nothing useful.

\section{Does segregation conserve the area?}

\subsection{The growth rule}

Let $s_n$ be the solute fraction supplied with monolayer $n$, and $d$ the monolayer thickness. The solute available at the surface is $P_n$. A fraction $1-R$ of it is built in and a fraction $R$ floats on to the next layer, with $0\le R<1$ constant:
\begin{equation}
P_n=s_n+RP_{n-1},\qquad x_n=(1-R)P_n .
\end{equation}
Iterating the first relation gives $P_n=\sum_{k\ge0}R^ks_{n-k}$, so
\begin{equation}
x_n=\sum_{k\ge0}w_k\,s_{n-k},\qquad w_k=(1-R)R^k,\qquad \sum_{k\ge0}w_k=1 .
\label{conv}
\end{equation}
The grown profile is the intended one averaged over shifts by $k$ monolayers towards the surface, with weights $w_k$. A shift does not change the sum over layers, and the weights add to one. Hence $\sum_nx_n=\sum_ns_n$, and $A=cd\sum_nx_n$ is conserved.

For $N$ layers supplied at $s_n=x_0$, the geometric sums in (\ref{conv}) are
\begin{equation}
x_n=\begin{cases}x_0(1-R^n),& 1\le n\le N,\\ x_0(1-R^N)R^{\,n-N},& n>N.\end{cases}
\label{profile}
\end{equation}
The lower interface is graded and the upper one has an exponential tail.

\subsection{A finite cap}

If growth stops at layer $M$, the amount $RP_M$ is still on the surface. It is missing from the well, and conservation holds to the extent that this remainder is negligible. For $M\ge N$ it equals $x_MR/(1-R)$, which falls as $R^M$.

\emph{Limits.} For $R=0$ the intended profile returns. As $R\to1$ at fixed $N$ the solute is still conserved in an infinite cap, but the tail becomes so long that $\kappa_0\ell$ is no longer small. Conservation alone does not secure the result.

\section{The next order}

\subsection{Expansion of the decay constant}

The Schr\"odinger equation reads $\psi''-\kappa^2\psi=-(2m/\hbar^2)U\psi$. The decaying function $-e^{-\kappa|z|}/2\kappa$ satisfies $(\partial_z^2-\kappa^2)g=\delta(z)$, because its slope jumps by $+1$ at the origin. Therefore
\begin{equation}
\psi(z)=\frac{m}{\hbar^2\kappa}\int e^{-\kappa|z-z'|}U(z')\psi(z')\,dz' .
\label{inteq}
\end{equation}
Fix the scale of $\psi$ by
\begin{equation}
\frac{m}{\hbar^2}\int U\psi\,dz=\kappa .
\label{norm}
\end{equation}
Expand the exponential as $1-\kappa|z-z'|+\dots$. The tail in (\ref{profile}) is exponential, so the moments needed are finite. The first term of (\ref{inteq}) is then $1$. In the second, $\psi$ may be replaced by $1$ at this order:
\begin{equation}
\psi(z)=1-\frac{m}{\hbar^2}\int|z-z'|\,U(z')\,dz'+\dots
\end{equation}
Inserting this in (\ref{norm}) gives
\begin{equation}
\kappa=\frac{mA}{\hbar^2}-\Bigl(\frac{m}{\hbar^2}\Bigr)^2A^2\ell+\dots
=\kappa_0-\kappa_0^2\ell+\dots
\end{equation}
Squaring, $E=-\hbar^2\kappa^2/2m=E_\delta(1-2\kappa_0\ell+\dots)$, which is (\ref{result}).

\emph{Limit.} Two random points in an interval of length $a$ are on average $a/3$ apart, so $\ell=a/3$ for the square well, and (\ref{square}) is recovered.

At equal area, segregation thus shifts the level by
\begin{equation}
E_{\rm seg}-E_{\rm int}\simeq2|E_\delta|\,\kappa_0\,\Delta\ell,\qquad
\Delta\ell=\ell_{\rm seg}-\ell_{\rm int}.
\label{shift}
\end{equation}
In the weak-well limit the energy is quadratic in well strength and the shift is cubic.

\subsection{How far the solute spreads}

By (\ref{conv}), a randomly chosen solute atom sits at $z=d(J+K+u)$: $J$ is a uniformly distributed intended layer, $K$ is a shift with probability $w_K$, and $u$ is uniform in $(0,1)$ because the potential is taken constant within a layer. For two atoms set $j=J-J'$, $q=K-K'$ and $v=u-u'$.

If $j+q\ne0$, then $|v|<1$ cannot reverse the sign of $j+q+v$. As $v$ averages to zero, the mean distance is $d|j+q|$. If $j+q=0$, it is $d/3$. The probabilities are
\begin{equation}
p(j)=\frac{N-|j|}{N^2},\qquad
p(q)=\sum_{k\ge0}w_kw_{k+|q|}=\frac{1-R}{1+R}\,R^{|q|}.
\end{equation}
Define
\begin{equation}
S=\sum_{|j|<N}p(j)R^{|j|} .
\end{equation}
The chance that $j+q=0$ is $S(1-R)/(1+R)$. For $j\ge0$ write $|j+q|=j+q+2\max(-j-q,0)$. The mean of $q$ is zero, so with $r=-q$ the average over $q$ is
\begin{equation}
\langle|j+q|\rangle=j+2\,\frac{1-R}{1+R}\sum_{r>j}(r-j)R^r
=j+\frac{2R^{j+1}}{1-R^2},
\end{equation}
where $\sum_{i\ge1}iR^i=R/(1-R)^2$ was used. By symmetry, negative $j$ gives the same with $|j|$. Averaging over $j$ and subtracting the intended profile, for which $S=1/N$ at $R=0$,
\begin{align}
\frac{\Delta\ell}{d}&=S\left[\frac{2R}{1-R^2}+\frac{1-R}{3(1+R)}\right]-\frac1{3N}\nonumber\\
&=S\,\frac{1+4R+R^2}{3(1-R^2)}-\frac{1}{3N}.
\label{dell}
\end{align}

\emph{Limits.} For $R\to0$, $S\to1/N$ and $\Delta\ell\to0$. For $R\to1$, $S\to1$ and $\Delta\ell\simeq d/(1-R)$. The condition for the leading-order result in strong segregation is therefore $\kappa_0d/(1-R)\ll1$, along with $\kappa_0Nd\ll1$.

\section{The sign of the shift}

The averaging in (\ref{conv}) fixes the sign of the shift for a well of any depth. Let $H_k$ be the Hamiltonian with the intended well shifted by $k$ layers. Since the potential is linear in composition and the mass is constant, the segregated Hamiltonian is $\sum_kw_kH_k$. For any normalized $\psi$,
\begin{equation}
\langle\psi|\sum_kw_kH_k|\psi\rangle=\sum_kw_k\langle\psi|H_k|\psi\rangle\ge\sum_kw_kE_{\rm int}=E_{\rm int},
\end{equation}
because every shifted well has the same ground energy. Hence $E_{\rm seg}\ge E_{\rm int}$: one state cannot be the best state for all the shifted wells at once.

This sign belongs to the linear growth rule, not to conservation. Consider two single layers at $x=0.10$, with the material parameters of the next section. Placed 11 layers apart they give a level at $-0.622$ meV; placed side by side, $-0.681$ meV. Bringing these two layers together conserves the solute and deepens the level.

\section{Worked example: dilute InGaAs in GaAs}

Take an electron with $m=0.067\,m_e$, $c=0.70$ eV and $d=0.283$ nm. Four monolayers are supplied at $x_0=0.05$, and $R=0.8$. These are rough values for indium in GaAs grown by molecular beam epitaxy. With $\hbar^2/m=1.137$ eV\,nm$^2$,
\begin{align}
A&=0.70\times0.05\times4\times0.283\ \text{eV\,nm}=39.6\ \text{meV\,nm},\\
\kappa_0&=0.0396/1.137\ \text{nm}^{-1}=0.0348\ \text{nm}^{-1},\\
E_\delta&=-\tfrac12\times0.0348\times39.6\ \text{meV}=-0.690\ \text{meV}.
\end{align}
The decay length $1/\kappa_0$ is 28.7 nm, against an intended well width of 1.13 nm.

Segregation lowers the peak fraction from 0.05 to 0.0295, in the fourth layer, while the sum over layers remains 0.200 monolayer. For the spread, $S=[4+2(3\times0.8+2\times0.64+0.512)]/16=0.774$, and (\ref{dell}) gives
\begin{equation}
\Delta\ell=0.283\left(0.774\times\frac{4.84}{1.08}-\frac1{12}\right)\text{nm}=0.958\ \text{nm}.
\end{equation}
The mean distance rises from 0.377 to 1.335 nm, and $\kappa_0\ell$ from 0.013 to 0.047.

Solving the Schr\"odinger equation for the layered potential by transfer matrix gives $-0.6725$ meV for the intended well and $-0.6331$ meV for the segregated one. Diagonalization on a grid gives $-0.6726$ and $-0.6331$ meV. Both levels lie inside (\ref{bounds}), whose upper limits are $-0.654$ and $-0.562$ meV. The peak depth has fallen by 41\%, but the binding energy by 5.9\%.

The computed shift is 0.039 meV. Equation (\ref{shift}) predicts $2\times0.690\times0.0348\times0.958=0.046$ meV, which is 17\% above the computed value. The difference comes from the omitted higher orders and dies out in weaker wells. Keep both profiles fixed and multiply the depth by a factor: the ratio $E_{\rm seg}/E_{\rm int}$ is 0.941 at factor 1, 0.969 at 0.5, 0.993 at 0.1 and 0.9993 at 0.01. The last value agrees with $1-2\kappa_0\Delta\ell$. Between factors 0.02 and 0.01 the shift scales as the power 2.998 of the strength, close to the predicted cube.

In the other direction the leading-order statement fails. With the depth multiplied by 20, the level moves from $-184$ to $-115$ meV. At the original strength, raising $R$ to 0.9 lowers the energy ratio to 0.871.

\section{What would change the leading term}

\subsection{Loss of solute}

If a fraction $f$ desorbs, $A$ becomes $(1-f)A$ and the leading energy is multiplied by $(1-f)^2$. In the example a 5\% loss raises the segregated level by 0.059 meV, more than the 0.039 meV caused by segregation without loss.

\subsection{Bowing}

Let the depth be $U=cx-bx^2$ with $b>0$. The area now contains $\sum_nx_n^2$, which the averaging (\ref{conv}) reduces: the square of an average does not exceed the average of the squares. Segregation therefore increases the area. For a rough $b=0.25$ eV the area grows by 1.2\%. If the overall strength is sent to zero at fixed composition, the energy ratio tends to $1.012^2=1.024$, not to one, and the leading-order statement is false.

If instead $x_0\to0$ with $b$, $c$, $N$ and $R$ fixed, the relative change of area is proportional to $bx_0/c$. It vanishes as fast as $\kappa_0\Delta\ell$, which is also proportional to $x_0$. The leading term is then safe, but the next-order shift must include bowing. In the example the levels with bowing are $-0.649$ and $-0.6255$ meV, so the shift drops from 0.039 to about 0.023 meV. Bowing can also reverse the sign, because the inequality $E_{\rm seg}\ge E_{\rm int}$ needs a potential linear in composition. With the same $b$, one layer at $x_0=0.2$ and $R=0.8$ gives a shift of $-0.035$ meV instead of $+0.050$ meV, and four layers at $x_0=0.05$ with $R=0.3$ give $-0.0008$ meV instead of $+0.0031$ meV.

\subsection{The real structure}

The well of the example is very weak. By comparison, an 8 nm well at $x=0.2$ has $A=0.70\times0.2\times8=1.12$ eV\,nm and $\kappa_0\simeq1$ nm$^{-1}$, so $\kappa_0a/3\simeq2.6$ and the shallow-well expansion does not apply. For the dilute well, a hard-wall surface above a 99 nm cap moves the level by 0.002 meV. A mass falling by $0.04\,m_e$ per unit solute fraction moves it by 0.0002 meV if $\psi$ and $\psi'/m$ are taken continuous. This small value depends on the ordering of the kinetic operator: with $m^{-1/2}p^2m^{-1/2}$ the mass variation acts like a bowing term, the segregated and intended levels rise by 0.012 and 0.038 meV, and the segregation shift falls to 0.013 meV. Random placement of the indium makes the local binding energy fluctuate by about 3.4\%, or 0.02 meV, between areas of radius $1/\kappa_0$. Confining the electron in the plane to such an area would cost about 0.7 meV, so it averages over much larger areas, and the resulting broadening of the level is of order 0.001 meV, well below the segregation shift. The assumption of flat bands is easily broken. A field of about $|E|\kappa_0/e=0.22$ kV/cm drops the potential by the binding energy over one decay length, and 0.1 V across 1 $\mu$m is already 1 kV/cm. In a field the level becomes a resonance. For a delta well of the same binding, 0.1 kV/cm lowers it by 0.043 meV, as much as the segregation shift; at 0.22 kV/cm its width is 0.26 meV, and at 1 kV/cm the width is about three times the binding energy, so the level is lost. The thermal energy at 4.2 K, 0.36 meV, is more than half the binding energy. The Coulomb scale, taken as the donor Rydberg with relative permittivity 12.9, is 5.5 meV, nearly nine times the binding. The result therefore concerns the one-electron level and cannot be read as the position of an optical line. The remaining values are in the numerical output.

\section*{Calculated quantities}
\begin{verbatim}
Mass 0.067 m_e; depth per unit fraction 0.7 eV; monolayer 0.283 nm
Supplied: N = 4 monolayers at x0 = 0.05; R = 0.8
hbar^2/m = 1.1373 eV nm^2; intended depth = 35.0 meV
Segregated fractions, layers 1-8: 0.0100 0.0180 0.0244 0.0295 0.0236 0.0189 0.0151 0.0121
Solute sum, intended and segregated = 0.200000, 0.200000 ML
Well area A = 39.620 meV nm
kappa0 = 0.03484 1/nm; decay length 1/kappa0 = 28.71 nm
Segregation length -d/ln R = 1.268 nm
Mean distance ell: intended 0.3773 nm, segregated 1.3354 nm
Change of ell from closed form = 0.9580 nm
kappa0*ell: intended 0.01315, segregated 0.04652
Leading energy (both profiles) = -0.6901 meV
Next-order energy: intended -0.6720 meV, segregated -0.6259 meV
Transfer-matrix energy: intended -0.6725 meV, segregated -0.6331 meV
Grid energy: intended -0.6726 meV, segregated -0.6331 meV
Upper bound: intended -0.6538 meV, segregated -0.5617 meV
Segregation shift: computed 0.0394 meV, next-order 0.0461 meV
R, ell (nm), energy (meV), ratio to intended:
  0.0  0.3773  -0.6725  1.0000
  0.5  0.5645  -0.6642  0.9877
  0.7  0.8917  -0.6505  0.9673
  0.8  1.3354  -0.6331  0.9414
  0.9  2.7205  -0.5860  0.8714
Strength factor, intended (meV), segregated (meV), ratio:
  1.00  -6.7250e-01  -6.3309e-01  0.94139
  0.50  -1.7029e-01  -1.6498e-01  0.96880
  0.20  -2.7460e-02  -2.7104e-02  0.98701
  0.10  -6.8831e-03  -6.8377e-03  0.99342
  0.01  -6.8993e-05  -6.8947e-05  0.99933
Power of the shift in well strength = 2.9976
20 times deeper well: intended -184.60 meV, segregated -115.47 meV
Two layers at x = 0.10: 11 layers apart -0.6222 meV, adjacent -0.6812 meV
Bowing 0.25 eV: area ratio segregated/intended = 1.01193
  weak-limit energy ratio 1.02393, area ratio squared 1.02400
  energies: intended -0.6490 meV, segregated -0.6255 meV
Mass slope -0.04 m_e: energy change 0.000213 meV
Cap 99.0 nm with hard wall: energy change 0.00179 meV
  solute fraction still floating on that cap = 7.1e-35
Solute loss 5%: energy change 0.0594 meV; weak-limit ratio 0.90244
Solute atoms within radius 1/kappa0 = 3232; rough energy spread 3.4%
Field scale that empties the well = 0.221 kV/cm
Thermal energy at 4.2 K = 0.362 meV
Coulomb scale (donor Rydberg, eps_r = 12.9) = 5.48 meV
\end{verbatim}
